# Limited drift near a node from exact integration of the drift flow: a program that tests the result

```python
"""
Result under test: near a flat node the drift is V = n/d (d = distance to node,
n = unit normal). Following dR/dt = V exactly for a time tau gives the average
velocity  V*(sqrt(1 + 2 v^2 tau) - 1)/(v^2 tau),  v = |V|,
whose length stays below sqrt(2/tau).
Atomic units: lengths in bohr, tau in 1/hartree, diffusion constant 1/2.
psi = guiding function, V = grad(psi)/psi, b = constant term of the normal
drift 1/d + b + ... beside a node of a general psi.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp, quad
from scipy.constants import physical_constants


def limited(V, tau):
    """Limited velocity in the form with the difference of square root and 1."""
    v2 = np.sum(np.square(V))
    return V * (np.sqrt(1 + 2 * v2 * tau) - 1) / (v2 * tau)


def limited_stable(V, tau):
    """The same velocity after rationalizing, free of cancellation."""
    v2 = np.sum(np.square(V))
    return 2 * V / (1 + np.sqrt(1 + 2 * v2 * tau))


def flow(drift, start, tau):
    """End point of dR/dt = drift(R), by numerical integration."""
    sol = solve_ivp(lambda t, R: drift(R), (0, tau), np.atleast_1d(start),
                    method="DOP853", rtol=1e-12, atol=1e-16)
    assert sol.success
    return sol.y[:, -1]


# --- Flat node: closed formula against the integrated flow
for tau_test in (0.001, 0.01, 0.3):
    for d0 in (0.001, 0.03, 0.2, 1.0):
        mean_velocity = (flow(lambda d: 1 / d, d0, tau_test)[0] - d0) / tau_test
        for form in (limited, limited_stable):
            assert abs(form(1 / d0, tau_test) / mean_velocity - 1) < 1e-7

# --- Bound and monotonic growth, and loss of digits in the first form
tau = 0.01
bound = np.sqrt(2 / tau)
speeds = np.logspace(-3, 6, 400)
lim_speeds = np.array([limited_stable(v, tau) for v in speeds])
assert np.all(np.diff(lim_speeds) > 0) and np.all(lim_speeds < bound)
assert lim_speeds[-1] > 0.9999 * bound
assert limited(1e-8, tau) == 0.0
assert abs(limited_stable(1e-8, tau) / 1e-8 - 1) < 1e-12

# --- Short-time series: closed formula against derivatives of the drift equation
x, v, t = sp.symbols("x v t", positive=True)
closed = v * (sp.sqrt(1 + 2 * v**2 * t) - 1) / (v**2 * t)
series = sp.series(closed, t, 0, 2).removeO()
from_ode = (1 / x + t / 2 * (1 / x) * sp.diff(1 / x, x)).subs(x, 1 / v)
assert sp.simplify(series - from_ode) == 0

# --- Hydrogen 2s: eigenfunction, and radial drift outside its node at r = 2
r, d = sp.symbols("r d", positive=True)
psi = (2 - r) * sp.exp(-r / 2)
h_psi = -(sp.diff(psi, r, 2) + 2 * sp.diff(psi, r) / r) / 2 - psi / r
assert sp.simplify(h_psi + psi / 8) == 0
drift_expr = sp.simplify(sp.simplify(sp.diff(psi, r) / psi).subs(r, 2 + d))
b_expr = sp.limit(drift_expr - 1 / d, d, 0)
b = float(b_expr)
assert sp.simplify(drift_expr - 1 / d - b_expr) == 0
drift_2s = sp.lambdify(d, drift_expr, "numpy")


def first_order_difference(d0, tau_here):
    """Exact minus limited displacement, to first order in b."""
    D = np.sqrt(d0**2 + 2 * tau_here)
    return b * (D - d0)**2 * (D + 2 * d0) / (3 * D)


def steps_2s(d0, tau_here):
    """Drift velocity, Euler step, limited step and exact flow step."""
    vel = float(drift_2s(d0))
    exact = flow(drift_2s, d0, tau_here)[0] - d0
    return vel, vel * tau_here, limited_stable(vel, tau_here) * tau_here, exact


scaling = []
for tau_small in (1e-4, 1e-6):
    for s in (0.1, 1.0, 3.0):
        d0 = s * np.sqrt(tau_small)
        _, _, lim, exact = steps_2s(d0, tau_small)
        ratio = (exact - lim) / first_order_difference(d0, tau_small)
        assert abs(ratio - 1) < 5 * np.sqrt(tau_small)
        scaling.append((tau_small, s, ratio))

# --- Full drift-diffusion kernel for psi = d on the half line
y = sp.symbols("y", positive=True)
rho = y / x * (sp.exp(-(y - x)**2 / (2 * t)) - sp.exp(-(y + x)**2 / (2 * t)))
rho = rho / sp.sqrt(2 * sp.pi * t)
residual = sp.diff(rho, t) - sp.diff(rho, y, 2) / 2 + sp.diff(rho / y, y)
for point in ((0.3, 0.7, 0.2), (1.1, 0.4, 0.5)):
    value = residual.subs(dict(zip((x, y, t), point)))
    assert abs(float(value)) < 1e-10
kernel = sp.lambdify((y, x, t), rho, "numpy")
sigma = np.sqrt(tau)


def kernel_moment(power, d0):
    return quad(lambda z: z**power * kernel(z, d0, tau), 0, d0 + 12 * sigma,
                epsabs=1e-12, epsrel=1e-10, limit=200)[0]


def gauss(z, center):
    return np.exp(-(z - center)**2 / (2 * tau)) / np.sqrt(2 * np.pi * tau)


def gauss_second_moment(center):
    return quad(lambda z: z**2 * gauss(z, center), center - 12 * sigma,
                center + 12 * sigma, epsabs=1e-12, epsrel=1e-10, limit=200)[0]


for d0 in (0.01, 0.1, 0.4):
    second = kernel_moment(2, d0)
    assert abs(kernel_moment(0, d0) - 1) < 1e-8
    assert abs(second - (d0**2 + 3 * tau)) < 1e-8
    assert abs(gauss_second_moment(d0 + tau * limited(1 / d0, tau)) - second) < 1e-8
    excess = gauss_second_moment(d0 + tau / d0) - second
    assert abs(excess - tau**2 / d0**2) < 1e-7
d_k = 0.01
end_lim = d_k + tau * limited_stable(1 / d_k, tau)
mean_exact = kernel_moment(1, d_k)
mean_at_node = kernel_moment(1, 1e-5)
assert abs(mean_at_node - np.sqrt(8 * tau / np.pi)) < 1e-6
assert mean_exact > end_lim
crossing = quad(lambda z: gauss(z, end_lim), -12 * sigma, 0)[0]
crossing_node = quad(lambda z: gauss(z, np.sqrt(2 * tau)), -12 * sigma, 0)[0]
assert 0 < crossing < crossing_node

# --- Two electrons on a line with psi = x2 - x1


def drift_pair(R):
    return np.array([-1.0, 1.0]) / (R[1] - R[0])


s0 = 0.01
R0 = np.array([0.0, s0])
R_exact = flow(drift_pair, R0, tau)
R_whole = R0 + tau * limited(drift_pair(R0), tau)
assert np.max(np.abs(R_exact - R_whole)) < 1e-9
V0 = drift_pair(R0)
R_separate = R0 + tau * np.array([limited(V0[0], tau), limited(V0[1], tau)])
R_seq = R0.copy()
for i in (0, 1):
    R_seq[i] += tau * limited(drift_pair(R_seq)[i], tau)
sep_exact, sep_separate, sep_seq = (R[1] - R[0] for R in (R_exact, R_separate, R_seq))
assert abs(sep_exact - np.sqrt(s0**2 + 4 * tau)) < 1e-9
assert abs(sep_seq - sep_exact) < 1e-9
assert sep_separate > 1.2 * sep_exact

# --- Printed numbers
bohr_pm = physical_constants["Bohr radius"][0] * 1e12
print(f"time step tau = {tau:.4f} 1/hartree")
print(f"bound on limited speed sqrt(2/tau) = {bound:.4f} a.u.")
print(f"bound on drift step sqrt(2 tau) = {np.sqrt(2*tau):.5f} bohr"
      f" = {np.sqrt(2*tau)*bohr_pm:.3f} pm")
print(f"hydrogen 2s outside node r = 2 bohr: b = {b:.3f} 1/bohr")
print("d, steps and differences in bohr; v and limited v in a.u.")
for d0 in (0.001, 0.01, 0.1, 0.5):
    vel, euler, lim, exact = steps_2s(d0, tau)
    assert lim < np.sqrt(2 * tau)
    assert abs(lim - exact) < abs(euler - exact)
    print(f"d = {d0:.3f}: v = {vel:.3f}, limited v = {lim/tau:.4f}")
    print(f"   Euler step = {euler:.6f}, limited step = {lim:.6f},"
          f" exact flow step = {exact:.6f}")
    print(f"   exact - limited = {exact-lim:.6f},"
          f" first order in b = {first_order_difference(d0, tau):.6f}")
print("ratio (exact - limited)/(first order in b), no unit:")
for tau_small, s, ratio in scaling:
    print(f"   tau = {tau_small:.0e} 1/hartree, d/sqrt(tau) = {s:.1f}: {ratio:.5f}")
print(f"flat node with noise, start d = {d_k:.3f} bohr:")
print(f"   second moment, exact kernel = {kernel_moment(2, d_k):.6f} bohr^2")
print(f"   second moment, limited drift = {gauss_second_moment(end_lim):.6f} bohr^2")
print(f"   second moment, Euler drift = "
      f"{gauss_second_moment(d_k + tau/d_k):.6f} bohr^2")
print(f"   mean position, exact kernel = {mean_exact:.6f} bohr")
print(f"   mean position, limited drift = {end_lim:.6f} bohr")
print(f"   node-crossing probability, limited drift = {crossing:.5f}")
print(f"start at the node: exact mean = {mean_at_node:.6f} bohr,"
      f" crossing probability = {crossing_node:.5f}")
print(f"two electrons, starting separation = {s0:.3f} bohr; final separation:")
print(f"   exact flow = {sep_exact:.6f} bohr")
print(f"   whole vector limited = {R_whole[1]-R_whole[0]:.6f} bohr")
print(f"   each limited, moved together = {sep_separate:.6f} bohr")
print(f"   each limited, moved in turn = {sep_seq:.6f} bohr")
print("tests ok")
```

Output:

```
time step tau = 0.0100 1/hartree
bound on limited speed sqrt(2/tau) = 14.1421 a.u.
bound on drift step sqrt(2 tau) = 0.14142 bohr = 7.484 pm
hydrogen 2s outside node r = 2 bohr: b = -0.500 1/bohr
d, steps and differences in bohr; v and limited v in a.u.
d = 0.001: v = 999.500, limited v = 14.0424
   Euler step = 9.995000, limited step = 0.140424, exact flow step = 0.137111
   exact - limited = -0.003313, first order in b = -0.003333
d = 0.010: v = 99.500, limited v = 13.1728
   Euler step = 0.995000, limited step = 0.131728, exact flow step = 0.128446
   exact - limited = -0.003282, first order in b = -0.003302
d = 0.100: v = 9.500, limited v = 7.1033
   Euler step = 0.095000, limited step = 0.071033, exact flow step = 0.069181
   exact - limited = -0.001852, first order in b = -0.001925
d = 0.500: v = 1.500, limited v = 1.4835
   Euler step = 0.015000, limited step = 0.014835, exact flow step = 0.014710
   exact - limited = -0.000125, first order in b = -0.000188
ratio (exact - limited)/(first order in b), no unit:
   tau = 1e-04 1/hartree, d/sqrt(tau) = 0.1: 0.99939
   tau = 1e-04 1/hartree, d/sqrt(tau) = 1.0: 0.99628
   tau = 1e-04 1/hartree, d/sqrt(tau) = 3.0: 0.98053
   tau = 1e-06 1/hartree, d/sqrt(tau) = 0.1: 0.99994
   tau = 1e-06 1/hartree, d/sqrt(tau) = 1.0: 0.99963
   tau = 1e-06 1/hartree, d/sqrt(tau) = 3.0: 0.99805
flat node with noise, start d = 0.010 bohr:
   second moment, exact kernel = 0.030100 bohr^2
   second moment, limited drift = 0.030100 bohr^2
   second moment, Euler drift = 1.030100 bohr^2
   mean position, exact kernel = 0.159843 bohr
   mean position, limited drift = 0.141774 bohr
   node-crossing probability, limited drift = 0.07813
start at the node: exact mean = 0.159577 bohr, crossing probability = 0.07865
two electrons, starting separation = 0.010 bohr; final separation:
   exact flow = 0.200250 bohr
   whole vector limited = 0.200250 bohr
   each limited, moved together = 0.273549 bohr
   each limited, moved in turn = 0.200250 bohr
tests ok
```
